## Energy counting statistics and heat noise of a ballistic channel

### Premises and conventions

Two electron reservoirs, L and R, are joined by one spin-resolved channel. The derivation rests on these premises:

1. The electrons do not interact, and they cross the conductor at fixed energy.
2. The reservoirs have temperatures $T_L$ and $T_R$ and the same chemical potential $\mu$. Energies $E$ are measured from $\mu$, so the occupations are $f_\alpha(E)=1/(e^{\beta_\alpha E}+1)$ with $\beta_\alpha=1/(k_BT_\alpha)$ and $\alpha=L,R$.
3. The transmission probability is $\mathcal T(E)=1$ at every energy, and $E$ runs over the whole real axis.
4. The counting time $t$ is long compared with $h/(k_BT_L)$ and $h/(k_BT_R)$.

Let $Q$ be the net energy, measured from $\mu$ per electron, that passes from L to R during $t$. Because both reservoirs share $\mu$, $Q$ is the heat that L gives up and R receives. It is positive when it flows from L to R.

The statistics of $Q$ are contained in the cumulant rate
$$F(s)=\lim_{t\to\infty}\frac1t\ln\langle e^{sQ}\rangle ,$$
with a real counting field $s$ of dimension inverse energy. Its derivatives at $s=0$ are the cumulants of $Q$ per unit time. The first is the mean heat current $J=F'(0)$. The second is the heat noise $S=F''(0)$, defined here as the variance of $Q$ per unit time.

### Step 1: the Levitov formula for energy

Under premises 1, 2 and 4 the Levitov formula applies. An electron that crosses from L to R at energy $E$ contributes $E$ to $Q$, and one that crosses from R to L contributes $-E$. The counting factors are therefore $e^{sE}$ and $e^{-sE}$:
$$F(s)=\frac1h\int_{-\infty}^{\infty}dE\,\ln\Big\{1+\mathcal T\big[f_L(1-f_R)(e^{sE}-1)+f_R(1-f_L)(e^{-sE}-1)\big]\Big\}.$$

### Step 2: factorisation at perfect transmission

Put $\mathcal T=1$ and $y=e^{sE}$. Since
$$(y-1)(y^{-1}-1)=-(y-1)-(y^{-1}-1),$$
the terms in $f_Lf_R$ combine, and the argument of the logarithm becomes a product:
$$\big[1-f_L+f_Le^{sE}\big]\big[1-f_R+f_Re^{-sE}\big].$$
Each factor is the generating function of one state that is filled with probability $f_\alpha$ and then carries its energy across. The two reservoirs thus contribute independently.

### Step 3: reduction to one function

Inserting the Fermi function gives
$$1-f_L+f_Le^{sE}=\frac{1+e^{-(\beta_L-s)E}}{1+e^{-\beta_LE}},\qquad
1-f_R+f_Re^{-sE}=\frac{1+e^{-(\beta_R+s)E}}{1+e^{-\beta_RE}} .$$
With $\ell(x)=\ln(1+e^{-x})$ the integrand is
$$g(E)=\ell\big((\beta_L-s)E\big)+\ell\big((\beta_R+s)E\big)-\ell(\beta_LE)-\ell(\beta_RE).$$

The part from L alone behaves as $sE$ for $E\to-\infty$, and the part from R as $-sE$, so neither can be integrated separately over the filled states. Their sum can. From $\ell(-x)=x+\ell(x)$ it follows for $E>0$ that
$$g(-E)=g(E)+\big[(\beta_L-s)+(\beta_R+s)-\beta_L-\beta_R\big]E=g(E).$$
The integrand is even, and
$$F(s)=\frac2h\int_0^\infty dE\,g(E).$$
For $-\beta_R<s<\beta_L$ all four coefficients of $E$ in $g$ are positive, so each of the four terms now converges by itself.

### Step 4: the integral

For $a>0$, expand the logarithm in powers of $e^{-aE}$:
$$\int_0^\infty dE\,\ln(1+e^{-aE})=\sum_{k=1}^\infty\frac{(-1)^{k+1}}{k}\int_0^\infty dE\,e^{-kaE}=\frac1a\sum_{k=1}^\infty\frac{(-1)^{k+1}}{k^2}.$$
Sum and integral may be exchanged because the integrals of the absolute values add up to the finite number $\sum_k 1/(ak^2)$. The alternating sum equals the full sum $\pi^2/6$ minus twice its even terms, which make up one quarter of it. This leaves $\pi^2/12$, so the integral is $\pi^2/(12a)$.

Using this for the four terms of $g$ gives the cumulant rate
$$\boxed{F(s)=\frac{\pi^2}{6h}\left[\frac1{\beta_L-s}+\frac1{\beta_R+s}-\frac1{\beta_L}-\frac1{\beta_R}\right],\qquad -\beta_R<s<\beta_L.}$$
It vanishes at $s=0$, as normalisation requires.

### Step 5: fluctuation symmetry

Replace $s$ by $\beta_L-\beta_R-s$. Then $\beta_L-s$ turns into $\beta_R+s$, and $\beta_R+s$ turns into $\beta_L-s$. The first two terms change places, and hence
$$F(s)=F(\beta_L-\beta_R-s).$$
The replacement maps the interval $-\beta_R<s<\beta_L$ onto itself, so both sides are defined together.

The symmetry is already present in the Levitov formula for any $\mathcal T(E)$. The Fermi functions obey
$$f_L(1-f_R)\,e^{(\beta_L-\beta_R)E}=f_R(1-f_L),$$
so the replacement exchanges the two terms that contain $e^{sE}$ and $e^{-sE}$ and leaves the integrand unchanged.

Setting $s=0$ gives $F(\beta_L-\beta_R)=0$, a relation used in Step 7.

### Step 6: cumulants

Differentiating the boxed result $n$ times at $s=0$, with $n\ge1$, yields
$$F^{(n)}(0)=\frac{\pi^2\,n!}{6h}\Big[(k_BT_L)^{n+1}+(-1)^n(k_BT_R)^{n+1}\Big].$$
The two lowest cumulants are
$$J=\frac{\pi^2k_B^2}{6h}\,(T_L^2-T_R^2),\qquad
S=\frac{\pi^2k_B^3}{3h}\,(T_L^3+T_R^3).$$
The reservoirs enter the current with opposite signs and the noise with equal signs.

### Step 7: equilibrium and the thermal conductance

The linear thermal conductance at temperature $T$ is the derivative of $J$ with respect to $T_L$ at $T_L=T_R=T$:
$$\kappa_0=\frac{\pi^2k_B^2T}{3h}.$$
At equal temperatures the noise is
$$S_{\rm eq}(T)=\frac{2\pi^2k_B^3T^3}{3h}=2k_BT^2\kappa_0 .$$

This relation also follows from the symmetry. Let $T_R=T$, $T_L=T+\delta$ and
$$A=\beta_L-\beta_R=-\frac{\delta}{k_BT(T+\delta)} .$$
Expanding $F(A)=0$ about zero gives $0=JA+\tfrac12SA^2+O(A^3)$, or $J=-\tfrac12SA+O(A^2)$. Dividing by $\delta$ and letting $\delta\to0$ gives $\kappa_0=S_{\rm eq}/(2k_BT^2)$.

Away from equilibrium, write $\bar T=(T_L+T_R)/2$ and $\Delta T=T_L-T_R$. Then $T_L^3+T_R^3=2\bar T^3+\tfrac32\bar T\,\Delta T^2$, and
$$\frac{S}{S_{\rm eq}(\bar T)}=1+\frac{3\,\Delta T^2}{4\,\bar T^2}.$$
At fixed mean temperature, a temperature difference of either sign raises the noise.

### Numerical illustration: a GaAs quantum Hall edge channel

Consider a GaAs two-dimensional electron gas in the quantum Hall regime, modelled by the premises above with one spin-resolved channel on each edge. One edge carries electrons from L to R, and the opposite edge carries electrons from R to L. The formulas contain the two temperatures and fundamental constants, so no band parameter of GaAs enters.

Take $T_L=$ 50 mK, $T_R=$ 20 mK and a counting time $t=$ 1 ms. This time is 4.17 × 10⁵ times $h/(k_BT_R)$, the longer of the two times in premise 4.

| Quantity | Value |
|---|---|
| Mean heat current $J$ | 9.94 × 10⁻¹⁶ W |
| Heat noise $S$ | 1.74 × 10⁻³⁹ J²/s |
| Share of $S$ from the hot reservoir | 94.0 % |
| $S/S_{\rm eq}(\bar T)$ at $\bar T=$ 35.0 mK | 1.55 |
| Mean transferred heat $Jt$ | 6.20 eV |
| Standard deviation $\sqrt{St}$ | 8.23 meV |

The relative spread of the transferred heat is $\sqrt{St}/(Jt)=$ 0.133 %. Since it equals $\sqrt S/(J\sqrt t)$, a counting time four times as long halves it.